# Leading quantum correction to the conductance of one phonon channel: verification in Python

```python
"""
Result under test: one phonon channel with constant transmission tau up to a
cutoff frequency nu_c = omega_c/(2 pi) has thermal conductance
    G = G_cl * (1 - x_c**2/36 + x_c**4/1200 - ...),
    G_cl = tau*kB*nu_c,   x_c = h*nu_c/(kB*T),
where T is the mean temperature of the two reservoirs.
G is computed from the difference of Bose heat currents at two temperatures.
"Reduction" means 1 - G/G_cl.
"""
import numpy as np
import sympy as sp
from scipy.constants import h, k as kB, pi
from scipy.optimize import brentq

nodes, node_weights = np.polynomial.legendre.leggauss(200)


def flat(u):
    return np.ones_like(u)


def falling(u):
    return 1.0 - u


def rising(u):
    return u**2


def bose(nu, temperature):
    return 1.0 / np.expm1(h * nu / (kB * temperature))


def band(lower, upper):
    """Quadrature points and weights for u = nu/nu_c."""
    half = 0.5 * (upper - lower)
    return lower + half * (nodes + 1.0), half * node_weights


def heat_current(t_hot, t_cold, nu_c, profile=flat, lower=0.0, upper=1.0):
    """Heat current in W for transmission profile(nu/nu_c)."""
    u, w = band(lower, upper)
    nu = u * nu_c
    difference = bose(nu, t_hot) - bose(nu, t_cold)
    return nu_c * np.sum(w * profile(u) * h * nu * difference)


def conductance(temperature, nu_c, profile=flat, lower=0.0, upper=1.0):
    step = 1e-3 * temperature
    return heat_current(temperature + step / 2, temperature - step / 2,
                        nu_c, profile, lower, upper) / step


def reduction(temperature, nu_c, profile=flat):
    u, w = band(0.0, 1.0)
    classical = kB * nu_c * np.sum(w * profile(u))
    return 1.0 - conductance(temperature, nu_c, profile) / classical


# Example inputs: rough values for an iridium electrode on a stiffer oxide
nu_c = 7.0e12
tau = 0.4
T = 300.0
x_c = h * nu_c / (kB * T)


def temperature_for(x):
    return h * nu_c / (kB * x)


# Symbolic expansion of the heat capacity of a mode, then the band average
x = sp.symbols("x", positive=True)
exp_poly = sum(x**j / sp.factorial(j) for j in range(9))
ratio_poly = sum(x**j / sp.factorial(j + 1) for j in range(9))
mode_series = sp.series(exp_poly / ratio_poly**2, x, 0, 6).removeO()
average_series = sp.expand(sp.integrate(sp.expand(mode_series), x) / x)
expected_series = 1 - x**2 / 36 + x**4 / 1200
assert sp.simplify(average_series - expected_series) == 0

# Leading and next coefficients from the actual heat currents
for x_test in (0.05, 0.1, 0.2, 0.4):
    scaled = 36 * reduction(temperature_for(x_test), nu_c) / x_test**2
    # allowance: next series term plus finite temperature-step error
    assert abs(scaled - (1 - 0.03 * x_test**2)) < 1e-3 * x_test**4 + 1e-6
small_x = 0.05
coefficient = small_x**2 / reduction(temperature_for(small_x), nu_c)

# Two-sided bounds, including values far outside the convergence radius
for x_test in np.geomspace(0.1, 30.0, 60):
    d = reduction(temperature_for(x_test), nu_c)
    assert x_test**2 / 36 - x_test**4 / 720 < d < x_test**2 / 36

# Explicit sum over running modes of a uniform harmonic chain (tau = 1).
# Half-integer wave numbers belong to a ring with antiperiodic closure.
sites = 20000
wave = 2 * pi * (np.arange(sites // 2) + 0.5) / sites
nu_chain = nu_c * np.sin(wave / 2)
velocity = 2 * pi * nu_c * 0.5 * np.cos(wave / 2)   # sites per second
dT = 1e-3 * T
chain_G = np.sum(h * nu_chain * velocity
                 * (bose(nu_chain, T + dT / 2)
                    - bose(nu_chain, T - dT / 2))) / (sites * dT)
assert abs(chain_G / conductance(T, nu_c) - 1) < 1e-6

# Shaped transmissions change the numerical coefficient
for profile, divisor in ((falling, 72), (rising, 20)):
    d = reduction(temperature_for(0.1), nu_c, profile)
    assert abs(d * divisor / 0.1**2 - 1) < 1e-3

# Low-temperature limit
T_low = 4.0
quantum_limit = pi**2 * kB**2 * T_low / (3 * h)
assert abs(conductance(T_low, nu_c) / quantum_limit - 1) < 1e-5


def local_drop_ratio(temperature):
    """Local temperature drop / reservoir drop, like channels on both sides."""
    delta = 1e-3 * temperature
    hot, cold = temperature + delta / 2, temperature - delta / 2
    u, w = band(0.0, 1.0)
    nu = u * nu_c
    n_hot, n_cold = bose(nu, hot), bose(nu, cold)
    reflected = 1 - tau
    hot_side = 0.5 * (n_hot + reflected * n_hot + tau * n_cold)
    cold_side = 0.5 * (n_cold + reflected * n_cold + tau * n_hot)

    def matching_temperature(occupation):
        energy = np.sum(w * u * occupation)
        return brentq(lambda t: np.sum(w * u * bose(nu, t)) - energy,
                      0.9 * temperature, 1.1 * temperature, xtol=1e-11)

    return (matching_temperature(hot_side)
            - matching_temperature(cold_side)) / delta


for temperature in (77.0, 300.0, 3000.0):
    assert abs(local_drop_ratio(temperature) - (1 - tau)) < 1e-5

# Worked example
G_cl = tau * kB * nu_c
G = tau * conductance(T, nu_c)
full = reduction(T, nu_c)
lead = x_c**2 / 36
print("Numerical x_c^2/reduction at x_c = 0.05:", f"{coefficient:.4f}")
print(f"Rough iridium cutoff frequency: {nu_c/1e12:.1f} THz")
print(f"Angular cutoff frequency: {2*pi*nu_c/1e12:.2f} rad/ps")
print(f"Chosen transmission: {tau:.2f}")
print(f"Temperature: {T:.0f} K")
print(f"x_c: {x_c:.4f}")
print(f"Classical conductance: {G_cl*1e12:.3f} pW/K")
print(f"Quantum conductance: {G*1e12:.3f} pW/K")
print(f"Conductance lost: {(G_cl-G)*1e12:.3f} pW/K")
print(f"Leading reduction: {100*lead:.3f} %")
print(f"Next series term: {100*x_c**4/1200:.3f} %")
print(f"Full reduction: {100*full:.3f} %")
print(f"Lower bound on reduction: {100*(lead-x_c**4/720):.3f} %")
print(f"Leading term overstates reduction by: {100*(lead/full-1):.2f} %")
for temperature in (400.0, 77.0):
    x_here = h * nu_c / (kB * temperature)
    print(f"At {temperature:.0f} K: x_c = {x_here:.3f}, "
          f"leading {100*x_here**2/36:.2f} %, "
          f"full {100*reduction(temperature, nu_c):.2f} %")

# Sizes of neglected effects
print("Neglected effects at 300 K unless stated:")
print(f"Reduction, falling transmission: {100*reduction(T,nu_c,falling):.2f} %")
print(f"Reduction, omega^2 weight: {100*reduction(T,nu_c,rising):.2f} %")
print(f"Reduction, cutoff 10 % lower: {100*reduction(T,0.9*nu_c):.2f} %")
print(f"Reduction, cutoff 10 % higher: {100*reduction(T,1.1*nu_c):.2f} %")

finite_step = 10.0
finite_G = heat_current(T + finite_step / 2, T - finite_step / 2,
                        nu_c) / finite_step
finite_change = finite_G / conductance(T, nu_c) - 1
print(f"Temperature difference tried: {finite_step:.0f} K")
print(f"Resulting change of J/dT: {100*finite_change:.5f} %")

p_inelastic = 0.05
extra = (p_inelastic * conductance(T, nu_c, lower=1.0, upper=2.0)
         / (tau * conductance(T, nu_c)))
print(f"Assumed inelastic probability, 7-14 THz: {p_inelastic:.2f}")
print(f"Resulting added conductance: {100*extra:.1f} %")

gruneisen = 2.0
volume_expansion = 2e-5
softening = gruneisen * volume_expansion * 100.0
quantum_gain = conductance(400.0, nu_c) / conductance(T, nu_c) - 1
print(f"Rough Gruneisen parameter: {gruneisen:.0f}")
print(f"Rough volume expansion: {volume_expansion:.0e} 1/K")
print(f"Cutoff softening, 300 to 400 K: {100*softening:.2f} %")
print(f"Quantum rise of G, 300 to 400 K: {100*quantum_gain:.2f} %")

coupling = 5e17
lattice_conductivity = 10.0
interface_G = 2e8
electron_phonon_G = np.sqrt(coupling * lattice_conductivity)
series_loss = interface_G / (interface_G + electron_phonon_G)
print(f"Rough electron-phonon coupling: {coupling:.0e} W/(m3 K)")
print(f"Rough lattice conductivity: {lattice_conductivity:.0f} W/(m K)")
print(f"Rough interface conductance: {interface_G/1e6:.0f} MW/(m2 K)")
print(f"Electron-phonon conductance: {electron_phonon_G/1e6:.0f} MW/(m2 K)")
print(f"Loss from this series resistance: {100*series_loss:.1f} %")
print(f"Local/reservoir temperature drop: {local_drop_ratio(T):.4f}")
print(f"Factor on G for local temperatures: {1/local_drop_ratio(T):.3f}")
print("checks complete")
```

Running it gives:

```
Numerical x_c^2/reduction at x_c = 0.05: 36.0027
Rough iridium cutoff frequency: 7.0 THz
Angular cutoff frequency: 43.98 rad/ps
Chosen transmission: 0.40
Temperature: 300 K
x_c: 1.1198
Classical conductance: 38.658 pW/K
Quantum conductance: 37.360 pW/K
Conductance lost: 1.298 pW/K
Leading reduction: 3.483 %
Next series term: 0.131 %
Full reduction: 3.357 %
Lower bound on reduction: 3.265 %
Leading term overstates reduction by: 3.77 %
At 400 K: x_c = 0.840, leading 1.96 %, full 1.92 %
At 77 K: x_c = 4.363, leading 52.88 %, full 33.38 %
Neglected effects at 300 K unless stated:
Reduction, falling transmission: 1.70 %
Reduction, omega^2 weight: 6.00 %
Reduction, cutoff 10 % lower: 2.74 %
Reduction, cutoff 10 % higher: 4.03 %
Temperature difference tried: 10 K
Resulting change of J/dT: -0.00088 %
Assumed inelastic probability, 7-14 THz: 0.05
Resulting added conductance: 10.2 %
Rough Gruneisen parameter: 2
Rough volume expansion: 2e-05 1/K
Cutoff softening, 300 to 400 K: 0.40 %
Quantum rise of G, 300 to 400 K: 1.49 %
Rough electron-phonon coupling: 5e+17 W/(m3 K)
Rough lattice conductivity: 10 W/(m K)
Rough interface conductance: 200 MW/(m2 K)
Electron-phonon conductance: 2236 MW/(m2 K)
Loss from this series resistance: 8.2 %
Local/reservoir temperature drop: 0.6000
Factor on G for local temperatures: 1.667
checks complete
```
